**Electron counting on GaAs(001) missing-dimer surfaces in a hybrid-orbital model**

With two electrons in every bond, a dangling bond holds $3/4$ (Ga) or $5/4$ (As) of an electron, and a $(2\times N)$ cell with $D$ As dimers on a complete Ga layer has the excess $N_e-2B-2n_{\rm As}=3N-4D$, where $N_e$ is the number of valence electrons, $B$ the number of bonds and $n_{\rm As}$ the number of As dangling bonds. The program builds slabs from coordinates, finds bonds by distance, and diagonalises a model with four hybrids per atom, energies $\mp V_3$ on As and Ga, bond coupling $-V_2$ and intra-atomic coupling $-V_1$, with round values not fitted to GaAs. It asserts the fractional counting identity on every slab, the fillings $5/4$ and $3/4$ from the spectra of ideal slabs, an empty energy window from $-V_3+V_1$ to $V_3-3V_1$, and the excess $3N-4D$ for $N=1$ to $8$, from the spectrum except for $N=5$ and $7$, which use the bond list alone. It also asserts the bulk populations $1\mp V_3/\sqrt{V_2^2+V_3^2}$ at $V_1=0$, the excess $4D-3N$ for Ga dimers at $N=4$, the loss of the balance when the As/Ga ordering is reversed, and a gap below $0.02$ eV for the $(2\times1)$ surface. The output shows zero excess only for $(N,D)=(4,3)$ and $(8,6)$ in the scan. The three-dimer $(2\times4)$ slab has 424 electrons, 212 levels below a model gap of $3.74$ eV, and dangling-bond populations of $1.985$ (As) and $0.009$ (Ga). The $\beta2(2\times4)$ slab also has zero excess, so the count does not fix the structure.

## Check in Python

```python
# Electron counting on GaAs(001). Result under test: with 2 electrons in every bond, a
# dangling bond (DB) holds 3/4 (Ga) or 5/4 (As) electron; a (2xN) cell with D As dimers on a
# full Ga layer has excess Ne - 2*(levels below the gap) = 3N - 4D, first zero at N=4, D=3.
# Slabs come from coordinates (unit: cubic constant a), both faces alike, bonds by distance.
# Model: 4 hybrids per atom, energy -V3 (As) / +V3 (Ga), -V1 within an atom, -V2 in a bond.
# Ne = valence electrons, B = bonds, L = lcm(2,N) = side of the square supercell.
import numpy as np
from math import lcm, sqrt
from fractions import Fraction as Fr

VAL = {'Ga': 3, 'As': 5}
S, BOND = 1/sqrt(2), sqrt(3)/4
SHIFT = (S - BOND)/2
SINK = 0.25 - sqrt(BOND**2 - S**2/4 - SHIFT**2)
OFF = [(0, 0), (.5, 0), (.5, .5), (0, .5)]
V1, V2, V3 = 0.5, 5.0, 2.0

def build(rows, layers, outer='As', dimers=True, beta2=False):
    N = len(rows); L = lcm(2, N); T = layers - 1
    assert T % 2 == 0 and (not beta2 or T % 4 == 0)
    inner = 'Ga' if outer == 'As' else 'As'
    pos, sp = [], []
    for l in range(layers):
        for i in range(L):
            for j in range(L):
                if (l == T and not rows[j % N]) or (l == 0 and not rows[i % N]):
                    continue
                if beta2 and ((l == T-1 and j % 4 == 2) or (l == 1 and i % 4 == 2)):
                    continue
                p = [(i + OFF[l % 4][0])*S, (j + OFF[l % 4][1])*S, l/4]
                if dimers and (l == T or (beta2 and l == T-2 and j % 4 == 2)):
                    p[0] += SHIFT*(-1)**i; p[2] -= SINK
                if dimers and (l == 0 or (beta2 and l == 2 and i % 4 == 2)):
                    p[1] += SHIFT*(-1)**j; p[2] += SINK
                pos.append(p); sp.append(outer if l % 2 == 0 else inner)
    pos = np.array(pos)
    d = pos[None, :, :] - pos[:, None, :]
    img = -np.round(d[:, :, :2]/(L*S))
    d[:, :, :2] += img*L*S
    r = np.sqrt((d**2).sum(axis=2))
    used = [0]*len(sp); bonds = []; nb = {'AsAs': 0, 'GaGa': 0, 'polar': 0}
    for i, j in zip(*np.nonzero(np.triu(r < 1.15*BOND, 1))):
        assert abs(r[i, j] - BOND) < 1e-9
        bonds.append((4*i + used[i], 4*j + used[j], img[i, j].copy()))
        used[i] += 1; used[j] += 1
        nb[sp[i] + sp[j] if sp[i] == sp[j] else 'polar'] += 1
    assert max(used) <= 4 and min(used) >= 2
    db = {x: [4*i + a for i in range(len(sp)) if sp[i] == x for a in range(used[i], 4)]
          for x in VAL}
    s = dict(sp=sp, bonds=bonds, nb=nb, db=db, cells=L*L//N, L=L,
             Ne=sum(VAL[x] for x in sp), B=len(bonds))
    # integer count against the fractional bookkeeping identity
    assert s['Ne'] - 2*s['B'] == (Fr(3, 4)*len(db['Ga']) + Fr(5, 4)*len(db['As'])
                                  + Fr(1, 2)*(nb['AsAs'] - nb['GaGa']))
    return s

def ham(s, k=(0, 0), v1=V1, v2=V2, v3=V3):
    H = np.kron(np.eye(len(s['sp'])), -v1*(np.ones((4, 4)) - np.eye(4)))
    H += np.diag(np.repeat([v3 if x == 'Ga' else -v3 for x in s['sp']], 4))
    gamma = (k[0] == 0 and k[1] == 0)
    if not gamma:
        H = H.astype(complex)
    for a, b, m in s['bonds']:
        t = -v2 if gamma else -v2*np.exp(2j*np.pi*(k[0]*m[0] + k[1]*m[1]))
        H[a, b] = t; H[b, a] = np.conj(t)
    return H

def below(E, lo, hi, v1=V1):
    # levels under the window (lo+v1, hi-3*v1), which must itself be empty
    a, b = lo + v1, hi - 3*v1
    assert a < b and not np.any((E > a + 1e-9) & (E < b - 1e-9))
    return int(np.sum(E < (a + b)/2))

def excess(s, E):
    return Fr(s['Ne'] - 2*below(E, -V3, V3), s['cells'])

def edges(s, n):
    Es = np.array([np.linalg.eigvalsh(ham(s, (p/n, q/n))) for p in range(n) for q in range(n)])
    for E in Es:
        assert below(E, -V3, V3) == s['B'] + len(s['db']['As'])
    h = s['Ne']//2
    return Es[:, h-1].max(), Es[:, h].min()

print(f"V1 = {V1} eV, V2 = {V2} eV, V3 = {V3} eV; valence Ga {VAL['Ga']}, As {VAL['As']}")
print(f"bond {BOND:.4f} a, surface spacing {S:.4f} a, dimer shift {SHIFT:.4f} a, sink {SINK:.4f} a")
W = sqrt(V2**2 + V3**2)
print(f"V1=0 levels: polar {-W:.3f}/{W:.3f}, As-As {-V3-V2:.1f}/{-V3+V2:.1f}, "
      f"Ga-Ga {V3-V2:.1f}/{V3+V2:.1f} eV")
print(f"guaranteed empty window: {-V3+V1:.2f} to {V3-3*V1:.2f} eV")

# filling of the DB bands of ideal slabs, from the spectrum
for outer in ('As', 'Ga'):
    fills = set()
    for (v1, v2, v3) in ((V1, V2, V3), (0.5, 7.0, 3.0)):
        w = sqrt(v2**2 + v3**2)
        for layers in (5, 7, 9):
            s = build((1,), layers, outer, dimers=False)
            E = np.linalg.eigvalsh(ham(s, (0.13, 0.29), v1, v2, v3))
            e_db = -v3 if outer == 'As' else v3
            n0, n1 = below(E, -w, e_db, v1), below(E, e_db, w, v1)
            fills.add(Fr(s['Ne'] - 2*n0, n1 - n0))
    assert fills == {Fr(VAL[outer], 4)}
    print(f"ideal {outer} faces: {fills.pop()} electrons per DB state (2 models, 5/7/9 layers)")

# bulk hybrid populations differ from the counting fractions
def bulk_pop(v1, n=6):
    pop = np.zeros(8)
    for idx in np.ndindex(n, n, n):
        H = np.kron(np.eye(2), -v1*(np.ones((4, 4)) - np.eye(4))).astype(complex)
        H += np.diag([V3]*4 + [-V3]*4)
        for a, th in enumerate((0,) + idx):
            H[a, 4+a] = -V2*np.exp(2j*np.pi*th/n); H[4+a, a] = np.conj(H[a, 4+a])
        pop += 2*(abs(np.linalg.eigh(H)[1][:, :4])**2).sum(axis=1)/n**3
    return pop
p0, p1 = bulk_pop(0.0), bulk_pop(V1)
assert np.allclose(p0[:4], 1 - V3/W, atol=1e-10) and np.allclose(p0[4:], 1 + V3/W, atol=1e-10)
assert np.ptp(p1[:4]) < 1e-9 and abs(p1[0] - 0.75) > 0.05
print(f"polarity alpha_p = {V3/W:.4f}")
print(f"bulk hybrid population V1=0: Ga {p0[0]:.4f}, As {p0[4]:.4f} electrons")
print(f"bulk hybrid population V1={V1} eV: Ga {p1[0]:.4f}, As {p1[4]:.4f} electrons")

# scan of missing-dimer cells, five layers
print("excess electrons per (2xN) cell for D = 1..N:")
passing = []
for N in range(1, 9):
    out = []
    for D in range(1, N+1):
        s = build((1,)*D + (0,)*(N-D), 5)
        x = Fr(s['Ne'] - 2*s['B'] - 2*len(s['db']['As']), s['cells'])
        if s['L'] <= 8:
            assert excess(s, np.linalg.eigvalsh(ham(s))) == x
        assert x == 3*N - 4*D
        assert len(s['db']['Ga']) == 4*(N-D)*s['cells'] and s['nb']['AsAs'] == D*s['cells']
        out.append(int(x))
        if x == 0:
            passing.append((N, D))
    print(f"  N={N} ({'spectrum' if s['L'] <= 8 else 'graph'}): {out}")
assert passing == [(4, 3), (8, 6)]
print(f"cells (N, D) obeying the rule: {passing}")
s = build((1, 1, 0, 1, 1, 1, 1, 0), 5)
x = excess(s, np.linalg.eigvalsh(ham(s))); assert x == 0
print(f"N=8 row pattern 11011110: excess {x} electrons per cell")
out = []
for D in range(1, 5):
    s = build((1,)*D + (0,)*(4-D), 5, 'Ga')
    out.append(int(excess(s, np.linalg.eigvalsh(ham(s))))); assert out[-1] == 4*D - 12
print(f"Ga dimers, N=4, D=1..4: excess {out} electrons per cell")

# worked example: three dimers in a (2x4) cell, seven layers
def report(name, s):
    print(f"{name}: {s['sp'].count('Ga')} Ga, {s['sp'].count('As')} As, Ne = {s['Ne']}, "
          f"{s['cells']} surface cells")
    print(f"  B = {s['B']} ({s['nb']['AsAs']} As-As), As DB {len(s['db']['As'])}, "
          f"Ga DB {len(s['db']['Ga'])}")
beta = build((1, 1, 1, 0), 7)
report("beta(2x4), 7 layers", beta)
n_low = below(np.linalg.eigvalsh(ham(beta)), -V3, V3)
assert 2*n_low == beta['Ne']
print(f"  levels below the gap {n_low} of {4*len(beta['sp'])}")
top, bot = edges(beta, 4)
assert bot - top >= 2*V3 - 4*V1
print(f"  4x4 k mesh: highest filled {top:.3f} eV, lowest empty {bot:.3f} eV, gap {bot-top:.3f} eV")
pop = np.zeros(4*len(beta['sp']))
for k in ((0, 0), (.5, 0), (0, .5), (.5, .5)):
    pop += 2*(abs(np.linalg.eigh(ham(beta, k))[1][:, :beta['Ne']//2])**2).sum(axis=1)/4
pa, pg = pop[beta['db']['As']], pop[beta['db']['Ga']]
assert pa.min() > 1.95 and pg.max() < 0.05
print(f"  mean DB population: As {pa.mean():.4f}, Ga {pg.mean():.4f} electrons")
E = np.linalg.eigvalsh(ham(beta, v3=-V3))
x = excess(beta, E)
assert x != 0 and x*beta['cells'] == 2*(len(beta['db']['As']) - len(beta['db']['Ga']))
print(f"  reversed As/Ga ordering: excess {x} electrons per cell")

for D in (2, 4):
    s = build((1,)*D + (0,)*(4-D), 7)
    E = np.linalg.eigvalsh(ham(s)); h = s['Ne']//2
    assert (E[h-1] > V3 - 3*V1) if D == 2 else (E[h] < -V3 + V1)
    print(f"(2x4) D={D}: excess {excess(s, E)}, Gamma filled {E[h-1]:.3f} eV, empty {E[h]:.3f} eV")

s = build((1,), 7)
top, bot = edges(s, 8)
assert bot - top < 0.02 and bot < -V3 + V1
print(f"(2x1), 8x8 k: top of band Ne/2 {top:.3f} eV, bottom of next {bot:.3f} eV")

b2 = build((1, 1, 0, 0), 9, beta2=True)
report("beta2(2x4), 9 layers", b2)
E = np.linalg.eigvalsh(ham(b2)); h = b2['Ne']//2
assert excess(b2, E) == 0 and b2['nb']['AsAs'] == 3*b2['cells']
print(f"  excess {excess(b2, E)}, Gamma filled {E[h-1]:.3f} eV, empty {E[h]:.3f} eV, "
      f"gap {E[h]-E[h-1]:.3f} eV")
print("every check passed")
```

Output:

```
V1 = 0.5 eV, V2 = 5.0 eV, V3 = 2.0 eV; valence Ga 3, As 5
bond 0.4330 a, surface spacing 0.7071 a, dimer shift 0.1370 a, sink 0.0409 a
V1=0 levels: polar -5.385/5.385, As-As -7.0/3.0, Ga-Ga -3.0/7.0 eV
guaranteed empty window: -1.50 to 0.50 eV
ideal As faces: 5/4 electrons per DB state (2 models, 5/7/9 layers)
ideal Ga faces: 3/4 electrons per DB state (2 models, 5/7/9 layers)
polarity alpha_p = 0.3714
bulk hybrid population V1=0: Ga 0.6286, As 1.3714 electrons
bulk hybrid population V1=0.5 eV: Ga 0.6347, As 1.3653 electrons
excess electrons per (2xN) cell for D = 1..N:
  N=1 (spectrum): [-1]
  N=2 (spectrum): [2, -2]
  N=3 (spectrum): [5, 1, -3]
  N=4 (spectrum): [8, 4, 0, -4]
  N=5 (graph): [11, 7, 3, -1, -5]
  N=6 (spectrum): [14, 10, 6, 2, -2, -6]
  N=7 (graph): [17, 13, 9, 5, 1, -3, -7]
  N=8 (spectrum): [20, 16, 12, 8, 4, 0, -4, -8]
cells (N, D) obeying the rule: [(4, 3), (8, 6)]
N=8 row pattern 11011110: excess 0 electrons per cell
Ga dimers, N=4, D=1..4: excess [-8, -4, 0, 4] electrons per cell
beta(2x4), 7 layers: 48 Ga, 56 As, Ne = 424, 4 surface cells
  B = 188 (12 As-As), As DB 24, Ga DB 16
  levels below the gap 212 of 416
  4x4 k mesh: highest filled -1.888 eV, lowest empty 1.854 eV, gap 3.741 eV
  mean DB population: As 1.9848, Ga 0.0094 electrons
  reversed As/Ga ordering: excess 4 electrons per cell
(2x4) D=2: excess 4, Gamma filled 1.386 eV, empty 1.854 eV
(2x4) D=4: excess -4, Gamma filled -1.892 eV, empty -1.892 eV
(2x1), 8x8 k: top of band Ne/2 -1.892 eV, bottom of next -1.892 eV
beta2(2x4), 9 layers: 56 Ga, 64 As, Ne = 488, 4 surface cells
  B = 220 (12 As-As), As DB 24, Ga DB 16
  excess 0, Gamma filled -1.889 eV, empty 1.855 eV, gap 3.744 eV
every check passed
```
